# Complex lead bands with singular interlayer coupling, sorted by group velocity: verification in Python

```python
# Result under test: all Bloch factors lam of a periodic lead at fixed energy E
# follow from the pencil A v = lam B v, v = (c, lam c), even if the interlayer
# coupling H1 is singular, unless E lies on a flat band. Away from band edges,
# modes with |lam| < 1, plus modes with |lam| = 1 and
# positive group velocity, form the right-going set, which has N members.
# H0: layer Hamiltonian (eV); H1: coupling of layer n to layer n+1 (eV);
# N: orbitals per layer; theta = k * period; lam = exp(i theta).
# Example: silicon along [001], sp3s* tight binding, zero transverse k.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eig, ordqz
from scipy.optimize import linear_sum_assignment, minimize_scalar

# Tight-binding parameters of silicon in eV (x stands for the s* orbital)
ES, EP, EX = -4.2000, 1.7150, 6.6850
VSS, VXX, VXY, VSP, VXP = -8.3000, 1.7150, 4.5750, 5.7292, 5.3749
LATTICE_NM = 0.5431
PERIOD_NM = LATTICE_NM / 2
HBAR_EVS = const.hbar / const.e


def bond(direction):
    """Hopping matrix of one bond; orbital order s, px, py, pz, s*."""
    d = np.array(direction, float)
    t = np.zeros((5, 5))
    t[0, 0] = VSS
    t[0, 1:4], t[1:4, 0] = VSP * d, -VSP * d
    t[4, 1:4], t[1:4, 4] = VXP * d, -VXP * d
    p_block = VXY * np.outer(d, d)
    np.fill_diagonal(p_block, VXX)
    t[1:4, 1:4] = p_block
    return t / 4


def silicon_layer():
    up = bond((1, 1, 1)) + bond((-1, -1, 1))
    down = bond((1, -1, -1)) + bond((-1, 1, -1))
    onsite = np.diag([ES, EP, EP, EP, EX])
    H0 = np.block([[onsite, up], [up.T, onsite]]).astype(complex)
    H1 = np.zeros((10, 10), complex)
    H1[5:, :5] = down.T
    return H0, H1


def bloch(H0, H1, theta):
    hop = np.exp(1j * theta) * H1
    return H0 + hop + hop.conj().T


def pencil(E, H0, H1):
    n = len(H0)
    one, zero = np.eye(n), np.zeros((n, n))
    A = np.block([[zero, one], [-H1.conj().T, E * one - H0]]).astype(complex)
    B = np.block([[one, zero], [zero, H1]]).astype(complex)
    return A, B


def bloch_pairs(E, H0, H1):
    """Homogeneous eigenvalues (alpha, beta), lam = alpha / beta."""
    A, B = pencil(E, H0, H1)
    w = eig(A, B, right=False, homogeneous_eigvals=True)
    scale = np.sqrt(abs(w[0])**2 + abs(w[1])**2)
    return w[0] / scale, w[1] / scale


def classify(E, H0, H1):
    """Propagating (theta, dE/dtheta), decaying lam, number of growing modes."""
    a, b = bloch_pairs(E, H0, H1)
    ra, rb = abs(a), abs(b)
    on_circle = abs(ra - rb) < 1e-7 * (ra + rb)
    decaying = (ra < rb) & ~on_circle
    growing = (ra > rb) & ~on_circle
    rest = list(a[on_circle] / b[on_circle])
    modes = []
    while rest:
        group = [x for x in rest if abs(x - rest[0]) < 1e-6]
        rest = [x for x in rest if abs(x - rest[0]) >= 1e-6] \
            if len(group) < len(rest) else []
        theta = np.angle(np.mean(group))
        energies, vectors = np.linalg.eigh(bloch(H0, H1, theta))
        pick = np.argsort(abs(energies - E))[:len(group)]
        assert max(abs(energies[pick] - E)) < 1e-6
        Q = vectors[:, pick]
        hop = 1j * np.exp(1j * theta) * H1
        slopes = np.linalg.eigvalsh(Q.conj().T @ (hop + hop.conj().T) @ Q)
        modes += [(theta, s) for s in slopes]
    return sorted(modes), a[decaying] / b[decaying], int(growing.sum())


def propagation_matrix(E, H0, H1):
    """F with c_(n+1) = F c_n for the right-going set, from ordered QZ."""
    n = len(H0)
    right = [np.exp(1j * t) for t, s in classify(E, H0, H1)[0] if s > 0]

    def select(a, b):
        chosen = abs(a) < (1 - 1e-7) * abs(b)
        for r in right:
            chosen = chosen | (abs(a - r * b) < 1e-6 * abs(b))
        # left movers lying just inside the circle by rounding stay excluded
        return chosen

    A, B = pencil(E, H0, H1)
    _, _, a, b, _, Z = ordqz(A, B, sort=select, output='complex')
    assert select(a, b).sum() == n and select(a, b)[:n].all()
    return Z[n:, :n] @ np.linalg.inv(Z[:n, :n])


def decimation(E, H0, H1, eta=1e-7):
    """Left and right lead self-energies by recursive layer elimination."""
    z = (E + 1j * eta) * np.eye(len(H0))
    fwd, back = H1.astype(complex), H1.conj().T.astype(complex)
    bulk, surf_r, surf_l = (H0.astype(complex) for _ in range(3))
    for _ in range(60):
        g = np.linalg.inv(z - bulk)
        fb, bf = fwd @ g @ back, back @ g @ fwd
        surf_r, surf_l, bulk = surf_r + fb, surf_l + bf, bulk + fb + bf
        fwd, back = fwd @ g @ fwd, back @ g @ back
        if np.linalg.norm(fwd) + np.linalg.norm(back) < 1e-16:
            break
    sigma_r = H1 @ np.linalg.inv(z - surf_r) @ H1.conj().T
    sigma_l = H1.conj().T @ np.linalg.inv(z - surf_l) @ H1
    return sigma_l, sigma_r


def scalar_bloch_factors(E):
    """Finite lam of silicon from symmetry-reduced scalar equations."""
    c = np.poly1d([1.0, 0.0])
    s2 = 1 - c * c
    f = (ES + VSS * c - E) * ((EP + VXX * c - E) * (EX - E) - VXP**2 * s2) \
        - VSP**2 * (EX - E) * s2
    cosines = list(f.roots)
    c2 = (VXY**2 - (E - EP)**2) / (VXY**2 - VXX**2)
    cosines += [np.sqrt(complex(c2))] * 2
    half = np.arccos(np.array(cosines, complex))
    return np.concatenate([np.exp(2j * half), np.exp(-2j * half)])


def valley(H0, H1, band):
    res = minimize_scalar(
        lambda t: np.linalg.eigvalsh(bloch(H0, H1, t))[band],
        bounds=(1.5, 3.0), method='bounded', options={'xatol': 1e-9})
    return res.x, res.fun


def valley_factor(E, H0, H1, theta0):
    """Slowest decaying lam whose phase lies near the valley phase theta0."""
    lam = classify(E, H0, H1)[1]
    near = lam[abs(np.angle(lam * np.exp(-1j * theta0))) < 0.5]
    return near[np.argmax(abs(near))]


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


H0, H1 = silicon_layer()
N = len(H0)
rank = np.linalg.matrix_rank(H1)
theta0, Ec = valley(H0, H1, 4)
Ev = np.linalg.eigvalsh(bloch(H0, H1, 0.0))[3]
E_on, E_gap = Ec + 0.10, Ec - 0.10
show("lattice constant", LATTICE_NM, "nm")
show("layer period", f"{PERIOD_NM:.5f}", "nm")
show("orbitals per layer N", N)
show("rank of H1", rank)
show("valence maximum", f"{Ev:.4f}", "eV")
show("conduction minimum", f"{Ec:.4f}", "eV")
show("valley position k0/kX", f"{theta0 / np.pi:.4f}")

# Finite, zero and infinite Bloch factors against the scalar equations
worst = 0.0
for E in (E_on, E_gap, -1.0, 5.0):
    a, b = bloch_pairs(E, H0, H1)
    zero, infinite = abs(a) < 1e-8, abs(b) < 1e-8
    assert zero.sum() == infinite.sum() == N - rank
    lam = (a / np.where(infinite, 1, b))[~zero & ~infinite]
    ref = scalar_bloch_factors(E)
    assert len(lam) == len(ref) == 2 * rank
    cost = abs(lam[:, None] - ref[None, :]) / abs(ref[None, :])
    i, j = linear_sum_assignment(cost)
    worst = max(worst, cost[i, j].max())
    mirror = abs(lam[:, None] * lam.conj()[None, :] - 1)
    assert mirror.min(axis=1).max() < 1e-6
assert worst < 1e-6
show("zero / infinite / finite factors",
     f"{zero.sum()} / {infinite.sum()} / {len(lam)}")
show("largest relative error of finite factors", f"{worst:.1e}")

# Number of right movers against band crossings on a k mesh
mesh = np.linspace(-np.pi, np.pi, 4000, endpoint=False) + 1e-4
bands = np.linalg.eigvalsh(np.array([bloch(H0, H1, t) for t in mesh]))
scan = np.linspace(-12.3, 9.1, 41)
for E in scan:
    modes, dec, n_grow = classify(E, H0, H1)
    n_right = sum(s > 0 for _, s in modes)
    below = (bands < E).sum(axis=1)
    upward = np.maximum(0, below - np.roll(below, -1)).sum()
    assert n_right == upward and n_right + len(dec) == N
    assert len(modes) - n_right + n_grow == N
show("energies with mode count checked", len(scan))

# Velocities against band slopes and against decay at complex energy
h, eta = 1e-4, 1e-5
for E in (E_on, -1.0):
    a, b = bloch_pairs(E + 1j * eta, H0, H1)
    lam_c = a[abs(b) > 1e-8] / b[abs(b) > 1e-8]
    for theta, slope in classify(E, H0, H1)[0]:
        n = np.argmin(abs(np.linalg.eigvalsh(bloch(H0, H1, theta)) - E))
        e_plus = np.linalg.eigvalsh(bloch(H0, H1, theta + h))[n]
        e_minus = np.linalg.eigvalsh(bloch(H0, H1, theta - h))[n]
        assert abs((e_plus - e_minus) / (2 * h) - slope) < 1e-5
        moved = lam_c[np.argmin(abs(lam_c - np.exp(1j * theta)))]
        assert abs(-np.log(abs(moved)) * slope / eta - 1) < 1e-3

to_speed = PERIOD_NM * 1e-9 / HBAR_EVS / 1e5
modes_on = classify(E_on, H0, H1)[0]
show("propagating case: energy", f"{E_on:.4f}", "eV")
for theta, slope in modes_on:
    side = "right" if slope > 0 else "left"
    print(f"  k/kX {theta / np.pi:+.4f}, v {slope * to_speed:+.4f}"
          f" x 1e5 m/s, {side}")
assert any(t < 0 and s > 0 for t, s in modes_on)

# Self-energy and transmission of the ideal lead by decimation
sig_l, sig_r = decimation(E_on, H0, H1)
F = propagation_matrix(E_on, H0, H1)
sigma_error = abs(H1 @ F - sig_r).max()
assert sigma_error < 1e-4
G = np.linalg.inv(E_on * np.eye(N) - H0 - sig_l - sig_r)
gam_l, gam_r = (1j * (s - s.conj().T) for s in (sig_l, sig_r))
transmission = np.trace(gam_l @ G @ gam_r @ G.conj().T).real
assert abs(transmission - sum(s > 0 for _, s in modes_on)) < 1e-3
show("self-energy difference, modes - decimation", f"{sigma_error:.1e}", "eV")
show("ideal-lead transmission per spin", f"{transmission:.5f}")

# Two opposite movers with one common Bloch factor at the zone boundary
E_x = np.linalg.eigvalsh(bloch(H0, H1, np.pi))[4]
pair = [s for t, s in classify(E_x, H0, H1)[0] if abs(np.exp(1j * t) + 1) < 1e-6]
near_x = np.linalg.eigvalsh(bloch(H0, H1, np.pi - h))
slope_x = (near_x[5] - near_x[4]) / (2 * h)
assert len(pair) == 2
assert np.allclose(sorted(pair), [-slope_x, slope_x], atol=1e-3)
w, vec = eig(*pencil(E_x, H0, H1), homogeneous_eigvals=True)
dist = abs(w[0] + w[1]) / np.sqrt(abs(w[0])**2 + abs(w[1])**2)
raw = []
for i in np.argsort(dist)[:2]:
    c = vec[:N, i] / np.linalg.norm(vec[:N, i])
    raw.append(2 * np.imag(c.conj() @ H1 @ c))   # -2 Im(lam c*H1c), lam = -1
show("zone-boundary crossing energy", f"{E_x:.4f}", "eV")
show("  v from velocity matrix",
     ", ".join(f"{s * to_speed:+.4f}" for s in sorted(pair)), "x 1e5 m/s")
show("  v from raw QZ vectors (arbitrary basis)",
     ", ".join(f"{s * to_speed:+.4f}" for s in raw), "x 1e5 m/s")

# Dimer lead: defective lam = 0, and failure of the pencil at a flat band
D0, D1 = np.zeros((2, 2)), np.array([[0.0, 1.0], [0.0, 0.0]])
a, b = bloch_pairs(0.5, D0, D1)
n_zero = int((abs(a) < 1e-4 * abs(b)).sum())
n_vectors = 2 - np.linalg.matrix_rank(D1.T)
assert n_zero == 2 and n_vectors == 1
assert abs(D1 @ propagation_matrix(0.5, D0, D1)
           - decimation(0.5, D0, D1)[1]).max() < 1e-5
trial = 0.37 + 0.81j
smallest = []
for E in (0.5, 1.0):
    A, B = pencil(E, D0, D1)
    smallest.append(np.linalg.svd(A - trial * B, compute_uv=False)[-1])
assert smallest[0] > 1e-2 and smallest[1] < 1e-12
show("dimer lead: zero factors / eigenvectors", f"{n_zero} / {n_vectors}")
show("dimer smallest singular value, E=0.5 eV", f"{smallest[0]:.3f}")
show("dimer smallest singular value, E=1 eV", f"{smallest[1]:.1e}")

# Complex wavevector below the conduction minimum
length = 5.0
lam_gap = valley_factor(E_gap, H0, H1, theta0)
kappa = -np.log(abs(lam_gap)) / PERIOD_NM
D0 = np.block([[H0, H1], [H1.conj().T, H0]])
D1 = np.block([[np.zeros((N, 2 * N))], [H1, np.zeros((N, N))]])
lam_double = valley_factor(E_gap, D0, D1, 2 * theta0)
kappa_double = -np.log(abs(lam_double)) / (2 * PERIOD_NM)
assert abs(kappa_double - kappa) < 1e-7
show("tunnelling case: energy", f"{E_gap:.4f}", "eV")
show("  Re k/kX", f"{np.angle(lam_gap) / np.pi:.4f}")
show("  decay constant kappa", f"{kappa:.4f}", "1/nm")
show("  amplitude decay length", f"{1 / kappa:.4f}", "nm")
show("  kappa shift on doubling the cell", f"{kappa_double - kappa:.1e}", "1/nm")
others = classify(E_gap, H0, H1)[1]
others = others[np.argsort(-abs(others))][:3]
for lam in others:
    print(f"  slow mode: |Re k|/kX {abs(np.angle(lam)) / np.pi:.4f},"
          f" kappa {-np.log(abs(lam)) / PERIOD_NM:.4f} 1/nm")
show("barrier length", length, "nm")
show("  attenuation exp(-2 kappa d)", f"{np.exp(-2 * kappa * length):.2e}")

# Sizes of neglected effects; masses and splitting are rough typical values
step = 1e-3
e3 = [np.linalg.eigvalsh(bloch(H0, H1, theta0 + d))[4] for d in (-step, 0, step)]
curvature = (e3[0] - 2 * e3[1] + e3[2]) / step**2 * const.e
mass = const.hbar**2 / (curvature * (PERIOD_NM * 1e-9)**2) / const.m_e


def parabolic_kappa(m, depth):
    return np.sqrt(2 * m * const.m_e * depth * const.e) / const.hbar * 1e-9


m_long, m_trans, split = 0.92, 0.19, 0.044
k_long, k_side = (parabolic_kappa(m, 0.10) for m in (m_long, m_trans))
show("model longitudinal mass", f"{mass:.3f}", "m0")
show("parabolic kappa, model mass", f"{parabolic_kappa(mass, 0.10):.4f}", "1/nm")
show(f"parabolic kappa, rough mass {m_long} m0", f"{k_long:.4f}", "1/nm")
show(f"side-valley kappa, rough mass {m_trans} m0", f"{k_side:.4f}", "1/nm")
show("  side-valley attenuation", f"{np.exp(-2 * k_side * length):.2e}")

pauli = [np.array(m, complex) for m in
         ([[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]])]
soc = np.zeros((10, 10), complex)
for i in range(3):
    L = np.zeros((5, 5), complex)
    j, k = (i + 1) % 3, (i + 2) % 3
    L[1 + j, 1 + k], L[1 + k, 1 + j] = -1j, 1j
    soc += split / 3 * np.kron(L, pauli[i])
S0 = np.kron(H0, np.eye(2)) + np.kron(np.eye(2), soc)
S1 = np.kron(H1, np.eye(2))
top = np.linalg.eigvalsh(bloch(S0, S1, 0.0))
assert abs(top[7] - top[2] - split) < 1e-9
theta_s, Ec_s = valley(S0, S1, 8)
kappa_s = -np.log(abs(valley_factor(Ec_s - 0.10, S0, S1, theta_s))) / PERIOD_NM
show(f"kappa shift at fixed depth below band minimum, by spin-orbit ({split} eV)", f"{kappa_s - kappa:.1e}", "1/nm")

drop = 0.05
exponents = []
for points in (9, 17):
    x = np.linspace(0, length, points)
    y = [-np.log(abs(valley_factor(Ec - 0.10 + drop * t / length, H0, H1, theta0)))
         / PERIOD_NM for t in x]
    exponents.append(2 * simpson(y, x=x))
assert abs(exponents[1] - exponents[0]) < 1e-3
show("barrier field", f"{drop / (length * 1e-7) / 1e6:.2f}", "MV/cm")
show("  exponent, flat barrier", f"{2 * kappa * length:.3f}")
show("  exponent, tilted barrier", f"{exponents[1]:.3f}")
show("  shift on refining the mesh", f"{exponents[1] - exponents[0]:.1e}")
confinement = (const.hbar * np.pi / 5e-9)**2 / (2 * m_trans * const.m_e) / const.e
show("confinement energy, 5 nm body", f"{confinement:.4f}", "eV")
thermal = np.exp(-0.10 * const.e / (const.k * 300))
show("thermal factor for 0.10 eV at 300 K", f"{thermal:.2e}")
print("all tests passed")
```

Printed output:

```
lattice constant: 0.5431 nm
layer period: 0.27155 nm
orbitals per layer N: 10
rank of H1: 5
valence maximum: 0.0000 eV
conduction minimum: 1.1713 eV
valley position k0/kX: 0.7311
zero / infinite / finite factors: 5 / 5 / 10
largest relative error of finite factors: 6.4e-15
energies with mode count checked: 41
propagating case: energy: 1.2713 eV
  k/kX -0.8532, v -2.1129 x 1e5 m/s, left
  k/kX -0.6108, v +2.1805 x 1e5 m/s, right
  k/kX +0.6108, v -2.1805 x 1e5 m/s, left
  k/kX +0.8532, v +2.1129 x 1e5 m/s, right
self-energy difference, modes - decimation: 2.0e-06 eV
ideal-lead transmission per spin: 2.00000
zone-boundary crossing energy: 1.6300 eV
  v from velocity matrix: -4.1974, +4.1974 x 1e5 m/s
  v from raw QZ vectors (arbitrary basis): +2.4050, -0.0000 x 1e5 m/s
dimer lead: zero factors / eigenvectors: 2 / 1
dimer smallest singular value, E=0.5 eV: 0.283
dimer smallest singular value, E=1 eV: 8.3e-17
tunnelling case: energy: 1.0713 eV
  Re k/kX: 0.7301
  decay constant kappa: 1.3887 1/nm
  amplitude decay length: 0.7201 nm
  kappa shift on doubling the cell: 4.4e-16 1/nm
  slow mode: |Re k|/kX 0.7301, kappa 1.3887 1/nm
  slow mode: |Re k|/kX 0.7301, kappa 1.3887 1/nm
  slow mode: |Re k|/kX 0.0000, kappa 2.0026 1/nm
barrier length: 5.0 nm
  attenuation exp(-2 kappa d): 9.31e-07
model longitudinal mass: 0.742 m0
parabolic kappa, model mass: 1.3953 1/nm
parabolic kappa, rough mass 0.92 m0: 1.5539 1/nm
side-valley kappa, rough mass 0.19 m0: 0.7062 1/nm
  side-valley attenuation: 8.57e-04
kappa shift at fixed depth below band minimum, by spin-orbit (0.044 eV): 1.3e-05 1/nm
barrier field: 0.10 MV/cm
  exponent, flat barrier: 13.887
  exponent, tilted barrier: 11.983
  shift on refining the mesh: 3.8e-06
confinement energy, 5 nm body: 0.0792 eV
thermal factor for 0.10 eV at 300 K: 2.09e-02
all tests passed
```
